# Why spin-dependent recombination signals are large and nearly independent of field

When two spins recombine from their singlet state and the magnetic resonance of one of them is saturated, the recombination rate rises. If the spins meet at random with thermal polarization $p$, the relative rise is about $p^2$, which is below $10^{-6}$ at room temperature and 0.34 T. If they first form a pair that lives for a while and then either recombines from its singlet state or falls apart, the relative rise is instead

$$S_0=\frac{q}{q+d}\,\frac{d}{d+\Gamma},\qquad q=\frac{r_S}{4},\quad \Gamma=\frac{2}{T_1},$$

to zeroth order in $p$. Here $r_S$ is the singlet recombination rate, $d$ the dissociation rate and $T_1$ the relaxation time of each spin. Neither the polarization nor the magnetic field appears. The reason is that the signal measures the correlation between the two spins of the stored pairs. Thermal equilibrium supplies a correlation $p^2$, whereas spin-selective recombination creates one of its own by using up antiparallel pairs and leaving parallel ones behind.

This is the intermediate-pair mechanism of Kaplan, Solomon and Mott. The model below also contains Lepine's $p^2$ mechanism, so the two can be compared within one formula.

## Lepine's estimate

Let two spins 1/2, called $a$ and $b$, each have polarization $p$, the population of "up" minus that of "down". In a field $B$ at temperature $T$,

$$|p|=\tanh\frac{g\mu_BB}{2k_BT}.$$

For uncorrelated spins the probability of antiparallel orientation is $(1-p^2)/2$. Each antiparallel product state is half singlet, so the singlet probability is $(1-p^2)/4$. Saturating spin $a$ sets its polarization to zero and makes this probability $1/4$. If recombination is proportional to it, the relative increase is

$$S_L=\frac{1/4}{(1-p^2)/4}-1=\frac{p^2}{1-p^2}.$$

For $|p|\ll1$ this grows as $B^2$. The estimate assumes that the spins carry no record of earlier chances to recombine.

## Pairs with a memory

Suppose now that pairs form at a fixed total rate $G$, and that a pair, once formed, stays together until it recombines or dissociates. Let $\Delta\omega$ be the difference of the two Larmor frequencies. If $|\Delta\omega|$ is much larger than the exchange coupling and all the rates, the pair states are the products $|\sigma\sigma'\rangle$ with $\sigma,\sigma'=\pm1$. The antiparallel ones are equal mixtures of singlet and $T_0$:

$$|{\uparrow\downarrow}\rangle=\frac{|T_0\rangle+|S\rangle}{\sqrt2},\qquad |{\downarrow\uparrow}\rangle=\frac{|T_0\rangle-|S\rangle}{\sqrt2}.$$

The coherence between them oscillates at $\Delta\omega$ and averages out. With singlet and triplet recombination rates $r_S$ and $r_T$, antiparallel pairs therefore recombine at $(r_S+r_T)/2$ and parallel pairs at $r_T$. I take $r_T=0$ first. Both cases are then covered by

$$r_{\sigma\sigma'}=q(1-\sigma\sigma'),\qquad q=r_S/4,$$

which is $2q=r_S/2$ for antiparallel and zero for parallel spins.

New pairs have uncorrelated thermal spins, so state $\sigma\sigma'$ is supplied at $G(1+\sigma p)(1+\sigma'p)/4$. Relaxation flips a spin $\sigma$ at the rate $w(1-\sigma p)$, which drives its polarization towards $p$ at the rate $2w=1/T_1$. The resonant drive flips spin $a$ in both directions at the rate $W$, whatever the state of spin $b$. Exchange splits the resonance of $a$ into two lines, one for each orientation of $b$. A drive tuned to one of them acts alike on both orientations only if the exchange coupling is small compared with the width of the driven resonance.

Four sums over the populations $n_{\sigma\sigma'}$ describe the stock of pairs:

$$N=\sum n,\quad A=\sum\sigma n,\quad B_s=\sum\sigma' n,\quad C=\sum\sigma\sigma'n.$$

$N$ is the number of pairs, $A$ and $B_s$ are the net spins, and $C$ is the number of parallel pairs minus the number of antiparallel ones.

Recombination removes $\sum q(1-\sigma\sigma')n=q(N-C)$ from $N$. Because $\sigma^2=\sigma'^2=1$, it likewise removes $q(A-B_s)$ from $A$, $q(B_s-A)$ from $B_s$ and $q(C-N)$ from $C$. A flip of spin $a$ changes $\sigma$ by $-2\sigma$, so thermal flips of $a$ contribute $-2w(A-pN)$ to $\dot A$ and $-2w(C-pB_s)$ to $\dot C$. Flips of $b$ act in the same way with $A$ and $B_s$ exchanged. With $k=q+d$ and $\Gamma=4w=2/T_1$, the steady state obeys

$$\begin{aligned}
0&=G-kN+qC,\\
0&=Gp-kA+qB_s-2w(A-pN)-2WA,\\
0&=Gp-kB_s+qA-2w(B_s-pN),\\
0&=Gp^2-(k+\Gamma)C+qN+2wp(A+B_s)-2WC.
\end{aligned}$$

## The signal is the correlation

Under saturation, $W\to\infty$. All other terms of the fourth equation stay finite, since $N$ cannot exceed $G/d$, and so $C\to0$. The first equation gives

$$N_{\rm on}=\frac Gk,\qquad N_{\rm off}=\frac{G+qC}{k},$$

where $C$ from here on is the value without drive. Every pair either recombines or dissociates, so the recombination rate is $R=G-dN$. Hence

$$R_{\rm on}-R_{\rm off}=d(N_{\rm off}-N_{\rm on})=\frac{dq}{k}\,C.$$

The resonance destroys the correlation, and the change in recombination is proportional to what was destroyed. Since $R_{\rm on}=G-dG/k=qG/k$, subtraction gives $R_{\rm off}=(q/k)(G-dC)$, and the relative signal is

$$S=\frac{R_{\rm on}-R_{\rm off}}{R_{\rm off}}=\frac{dC}{G-dC}.\tag{1}$$

## Unpolarized spins

At $p=0$ the two middle equations give $A=B_s=0$: neither spin has any net polarization. The fourth equation nevertheless gives a correlation,

$$(k+\Gamma)C=qN .$$

Selective loss feeds $C$ at the rate $qN$; the end of the pair's life and spin relaxation remove it. Inserting $N=(G+qC)/k$ and multiplying by $k$,

$$C\,[k(k+\Gamma)-q^2]=qG .$$

In (1) the denominator then contains

$$k(k+\Gamma)-q^2-dq=k(k+\Gamma)-qk=k(d+\Gamma),$$

because $q^2+dq=qk$ and $k-q=d$. Therefore

$$S_0=\frac{dq}{k(d+\Gamma)}=\frac{q}{q+d}\,\frac{d}{d+\Gamma}.$$

The smallness of $\hbar\omega/k_BT$ does not limit this result, because the spins of the stored pairs are not in equilibrium. They are held away from it by a steady flow of pairs through a spin-selective exit.

If triplets recombine too, put $\delta=(r_T-r_S)/4$ and $k=(r_S+3r_T)/4+d$. The recombination rate of a state is now $k-d+\delta\sigma\sigma'$, so $-q$ is replaced by $\delta$ wherever it multiplies $\sigma\sigma'$. The two equations become $kN=G-\delta C$ and $(k+\Gamma)C=-\delta N$, and

$$\frac{R_{\rm on}-R_{\rm off}}{G}=-\frac{d\delta C}{kG}=\frac{d\,\delta^2}{k\,[k(k+\Gamma)-\delta^2]}.$$

This is never negative, since $k\ge|\delta|$. At $p=0$, saturation therefore increases recombination whichever channel is faster, and the signal vanishes when $r_S=r_T$.

## Both mechanisms together

For $r_T=0$ and $p\ne0$, set $W=0$. Subtracting the third equation from the second gives $(k+q+2w)(A-B_s)=0$, so $A=B_s$. With $k-q=d$ and $2w=\Gamma/2$,

$$A=\frac{p\,(G+\Gamma N/2)}{d+\Gamma/2}=\frac{p\,(2G+\Gamma N)}{2d+\Gamma}.$$

The polarization term in the fourth equation is $4wpA=\Gamma pA$, and that equation becomes

$$(k+\Gamma)C=qN+p^2(\alpha G+\beta N),\qquad \alpha=\frac{2d+3\Gamma}{2d+\Gamma},\quad \beta=\frac{\Gamma^2}{2d+\Gamma}.$$

Multiplying by $k$ and using $kN=G+qC$,

$$C\,[k(k+\Gamma)-q^2-p^2q\beta]=G\,[q+p^2(\beta+\alpha k)].$$

The coefficients satisfy

$$\beta+\alpha d=\frac{\Gamma^2+3d\Gamma+2d^2}{2d+\Gamma}=\frac{(d+\Gamma)(2d+\Gamma)}{2d+\Gamma}=d+\Gamma,$$

so that $\beta+\alpha k=d+\Gamma+\alpha q$. The denominator needed in (1) is

$$k(k+\Gamma)-q^2-dq-p^2[q\beta+d(d+\Gamma)+\alpha dq].$$

Its first three terms are $k(d+\Gamma)$, as before. The bracket is $q(\beta+\alpha d)+d(d+\Gamma)=(q+d)(d+\Gamma)=k(d+\Gamma)$. The whole is $k(d+\Gamma)(1-p^2)$, and

$$S=\frac{1}{1-p^2}\left[S_0(1+\alpha p^2)+\frac{d}{q+d}\,p^2\right].\tag{2}$$

A direct numerical solution of the four population equations was tested against (2) for 200 random parameter sets; the largest relative deviation was $3.5\times10^{-7}$.

For $q\to0$, $S_0$ vanishes and (2) becomes Lepine's $p^2/(1-p^2)$. Recombination is then too rare to alter the stock of pairs, which keeps its thermal correlation. For $\Gamma\to\infty$ relaxation erases the memory, and $S\to S_L\,d/(q+d)$. The extra factor comes from the fixed supply: if most pairs recombine anyway, a higher recombination probability changes the total less.

For $p^2\ll1$ the two contributions are $S_0$ and $p^2d/(q+d)$. The pair mechanism dominates when

$$\frac{q}{d+\Gamma}\gg p^2 .$$

Recombination need not be fast. It has only to create more correlation during the memory time $1/(d+\Gamma)$ than the field does.

## How large the signal can be

Expanding the product in $S_0$ gives

$$\frac1{S_0}=\frac{(q+d)(d+\Gamma)}{qd}=1+\frac{\Gamma}{q}+\frac dq+\frac\Gamma d .$$

For $\Gamma>0$, slow dissociation makes the last term large: nearly every pair recombines in the end, and the resonance has nothing to add. Fast dissociation makes $d/q$ large: pairs separate before selection has acted. The derivative $1/q-\Gamma/d^2$ vanishes at $d=\sqrt{q\Gamma}$, where

$$S_0^{\max}=\frac{1}{(1+\sqrt{\Gamma/q})^2}.$$

For $\Gamma\ll d\ll q$ the signal approaches 1, a doubling of recombination. Without drive the antiparallel half of the pairs recombines and the parallel half dissociates; with drive, parallel pairs are turned into antiparallel ones and nearly all recombine.

The drive must also be strong enough. At $p=0$ a finite $W$ replaces $\Gamma$ by $\Gamma+2W$ in the equation for $C$. With $D=k(k+\Gamma)-q^2$ this gives $C(W)=qG/(D+2kW)$, and the fraction of the full signal reached is

$$1-\frac{C(W)}{C(0)}=\frac{2kW}{D+2kW}=\frac{2W}{2W+k+\Gamma-q^2/k}.\tag{3}$$

## Where the field went, and when it returns

In the frame rotating with the drive, at the resonance of spin $a$, the common Larmor frequency drops out. What remains is $\Delta\omega$, the exchange coupling, the drive and the rates. Once $|\Delta\omega|$ is large enough to make the antiparallel states half singlet, and much larger than the nutation frequency of the drive so that spin $b$ stays off resonance, its value no longer matters. The field then enters through $p$ alone, provided that $T_1$, the reaction rates and the degree of saturation do not themselves vary with field.

Formula (2) does require the difference $\Delta\omega$, however. If the spins are equivalent, the drive rotates both together. It commutes with the square of the total spin, hence with the singlet projector, and leaves the singlet weight unchanged, so unpolarized pairs without relaxation give no signal. A density-matrix calculation confirms this: the relative signal is below $10^{-9}$. With anisotropic relaxation, such as the spin flips without pure dephasing assumed here, equivalent spins can still give a signal, but (2) does not describe it. A hyperfine difference keeps $\Delta\omega$ nearly fixed as the field is lowered, as long as $B$ stays well above the hyperfine fields so that the product states remain eigenstates; a difference of $g$ factors alone shrinks with $B$, and the model then fails at low field.

Two further assumptions affect the size. If, without drive, a fraction $f$ of all recombination passes through such pairs and the rest ignores the drive, the observed relative signal is $fS$. And $G$ was held fixed, so any feedback of the released carriers on pair formation is left out.

## A numerical case

Take round model parameters: $r_S=0.01\ \mu{\rm s}^{-1}$, $d=1\ \mu{\rm s}^{-1}$, $T_1=2\ \mu{\rm s}$, $T=300$ K and the free-electron $g$. Then $q=0.0025\ \mu{\rm s}^{-1}$ and $\Gamma=1\ \mu{\rm s}^{-1}$, and the mean recombination rate $q$ is 400 times smaller than the dissociation rate. At $p=0$ the correlation per pair is

$$\frac CN=\frac{q}{k+\Gamma}=\frac{0.0025}{2.0025}=1.248\times10^{-3},$$

so 50.062% of the stored pairs are parallel. The signal is

$$S_0=\frac{0.0025}{1.0025}\times\frac12=1.247\times10^{-3}.$$

Up to a few tesla, this slight excess of parallel pairs is enough to exceed Lepine's estimate by a wide margin:

| $B$ (T) | $S_L$ | $S$ | $S/S_L$ |
|---|---|---|---|
| 0.10 | $5.025\times10^{-8}$ | $1.2469\times10^{-3}$ | 24800 |
| 0.34 | $5.809\times10^{-7}$ | $1.2475\times10^{-3}$ | 2150 |
| 3.40 | $5.809\times10^{-5}$ | $1.3050\times10^{-3}$ | 22.5 |
| 10.0 | $5.026\times10^{-4}$ | $1.7499\times10^{-3}$ | 3.48 |

From 0.1 to 3.4 T Lepine's value grows more than a thousandfold, while $S$ rises by less than 5%. At 10 T the signal is 40% above $S_0$, so its indifference to field has ended. The two contributions are equal when $p^2=q/(d+\Gamma)=0.00125$, or $|p|=0.0354$, which requires 15.8 T. The best dissociation rate would be $\sqrt{q\Gamma}=0.05\ \mu{\rm s}^{-1}$, with $S_0=2.27\times10^{-3}$. The maximum is broad: a twentyfold change in $d$ does not quite double the signal.

The density matrix, with a hyperfine difference of 3 mT, a rotating drive field of 0.1 mT and no exchange coupling, gives $1.232\times10^{-3}$ at 0.34 T, 1.2% below (2). Most of this shortfall follows from incomplete saturation. A drive of nutation frequency $\omega_1$ turns $C$ into a transverse correlation $Y$ and back: it adds $\omega_1Y$ to $\dot C$, while $\dot Y=-\omega_1C-\gamma Y$. In the steady state $Y=-\omega_1C/\gamma$, so $2W=\omega_1^2/\gamma$. The decay rate is $\gamma=k+3w$: $k$ from the end of the pair, $w$ from the loss of coherence of spin $a$ (half its total flip rate $2w$, since the model has no pure dephasing), and $2w$ from flips of spin $b$. Here $\gamma=1.75\ \mu{\rm s}^{-1}$ and $\omega_1=17.61$ rad/µs, hence $2W\approx177\ \mu{\rm s}^{-1}$. By (3) the missing fraction is $2.00/(177+2.00)$, or 1.1%. The remaining 0.1% is of the size of $(\omega_1/\Delta\omega)^2$, which suggests, without proving it, the weak off-resonant action of the drive on spin $b$.

The full set of values is in the numerical output below.

## Numbers as computed

```
singlet recombination rate r_S = 0.01 1/us
mean recombination rate q = r_S/4 = 0.0025 1/us
dissociation rate d = 1.0 1/us
spin relaxation time T1 = 2.0 us; Gam = 2/T1 = 1.0 1/us
temperature = 300.0 K; g = 2.00232
Unpolarized pairs (p = 0):
  parallel fraction, drive off = 0.500624
  correlation C/N, drive off = 1.2484e-03
  recombined fraction, drive off = 2.490660e-03
  recombined fraction, saturated = 2.493766e-03
  factor q/(q+d) = 2.49377e-03
  factor d/(d+Gam) = 0.5000
  pair signal S0 = 1.2469e-03
  drive flip rate for half signal = 1.0012 1/us
Field dependence (signals are fractions of R):
  B =  0.10 T: |p| = 2.242e-04, Lepine = 5.025e-08, S = 1.2469e-03, S/Lepine = 2.48e+04, S/S0-1 = 0.00403 %
  B =  0.34 T: |p| = 7.622e-04, Lepine = 5.809e-07, S = 1.2475e-03, S/Lepine = 2.15e+03, S/S0-1 = 0.0466 %
  B =  1.00 T: |p| = 2.242e-03, Lepine = 5.025e-06, S = 1.2519e-03, S/Lepine = 249, S/S0-1 = 0.403 %
  B =  3.40 T: |p| = 7.621e-03, Lepine = 5.809e-05, S = 1.3050e-03, S/Lepine = 22.5, S/S0-1 = 4.66 %
  B = 10.00 T: |p| = 2.241e-02, Lepine = 5.026e-04, S = 1.7499e-03, S/Lepine = 3.48, S/S0-1 = 40.3 %
field of equal contributions = 15.78 T, |p| = 0.0354
  signal there / S0 = 2.0046
best dissociation rate = 0.0500 1/us, S0 there = 2.2676e-03
Density matrix at 0.34 T:
  hyperfine difference = 3.0 mT = 528.3 rad/us
  rotating drive field = 0.1 mT = 17.61 rad/us
  signal = 1.2319e-03; ratio to formula = 0.9876
equivalent spins: |signal| below 1e-9 is True
largest relative deviation, 200 random cases = 3.5e-07
```
